# Mean switching time of an axial perpendicular macrospin at threshold current: a numerical check

```python
"""Mean switching time of an axial perpendicular macrospin at threshold.

Result under test, for drive i = I/I_c = 1 and large Delta:
    T = (pi**1.5 / 4) * sqrt(Delta) / Gamma
Delta : thermal stability factor, Ms*V*Bk / (2*kB*temperature)
Gamma : damping rate of a small tilt at zero current,
        alpha*gamma*Bk / (1 + alpha**2)
w     : 1 - cos(theta), theta measured from the initial pole
T     : mean first-passage time from the pole (w=0) to the equator (w=1)
Times are in units of 1/Gamma unless a unit is stated.
"""
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import dawsn, jnp_zeros

PREFACTOR = np.pi**1.5 / 4


def cross(a, b):
    return np.array([a[1]*b[2] - a[2]*b[1],
                     a[2]*b[0] - a[0]*b[2],
                     a[0]*b[1] - a[1]*b[0]])


def velocity(m, noise, alpha, spin):
    """Explicit Gilbert velocity; time in 1/(gamma*Bk), fields in Bk."""
    axis = np.zeros_like(m)
    axis[2] = 1.0
    field = noise + axis * m[2]
    torque = -cross(m, field - spin * cross(m, axis))
    return (torque + alpha * cross(m, torque)) / (1 + alpha**2)


def passage(delta, drive=1.0, skew=0.0, n=120):
    """Solve the backward equation by Chebyshev collocation on 0<=w<=1.

    Returns coefficients of the mean time, and mean and standard
    deviation for a start at the pole. The torque varies with angle
    as (1+skew)/(1+skew*cos(theta)).
    """
    x = -np.cos(np.pi * np.arange(n) / (n - 1))
    w = (x + 1) / 2
    eye = np.eye(n)
    value = cheb.chebval(x, eye).T
    first = 2 * cheb.chebval(x, cheb.chebder(eye)).T
    second = 4 * cheb.chebval(x, cheb.chebder(eye, 2)).T
    push = drive * (1 + skew) / (1 + skew * (1 - w)) - (1 - w)
    s2 = w * (2 - w)
    operator = (s2[:, None] * second
                + 2 * (1 - w)[:, None] * first) / (2 * delta)
    operator += (s2 * push)[:, None] * first
    operator[-1] = value[-1]
    rhs = -np.ones(n)
    rhs[-1] = 0
    coef = np.linalg.solve(operator, rhs)
    rhs = -2 * (value @ coef)
    rhs[-1] = 0
    coef2 = np.linalg.solve(operator, rhs)
    mean = cheb.chebval(-1.0, coef)
    moment2 = cheb.chebval(-1.0, coef2)
    return coef, mean, np.sqrt(moment2 - mean**2)


def thermal_mean(delta, coef):
    """Average the mean time over the zero-current Boltzmann state."""
    top = min(delta, 40.0)

    def weight(u):
        return np.exp(-2*u + u*u/delta)

    norm = quad(weight, 0, top, limit=200)[0]
    total = quad(lambda u: weight(u) * cheb.chebval(2*u/delta - 1, coef),
                 0, top, limit=200)[0]
    return total / norm


def dawson_time(delta):
    root = np.sqrt(delta)
    return 2 * root * quad(lambda a: dawsn(a) / (a * (2 - a/root)),
                           0, root, limit=300)[0]


def corrected_law(delta):
    return (PREFACTOR * np.sqrt(delta) + np.log(delta)/8
            + np.log(2)/2 + np.euler_gamma/8 - 0.5)


# Drift: implicit Gilbert equation solved as a linear system.
for theta, alpha, drive in [(0.3, 0.02, 1.0), (1.1, 0.5, 0.7),
                            (2.2, 0.2, 1.6)]:
    m = np.array([np.sin(theta), 0.0, np.cos(theta)])
    z = np.array([0.0, 0.0, 1.0])
    m_cross = np.array([[0, -m[2], m[1]], [m[2], 0, -m[0]],
                        [-m[1], m[0], 0]])
    torque = (-np.cross(m, z * m[2])
              + alpha * drive * np.cross(m, np.cross(m, z)))
    implicit = np.linalg.solve(np.eye(3) - alpha * m_cross, torque)
    assert np.allclose(implicit, velocity(m, np.zeros(3), alpha,
                                          alpha * drive), atol=1e-12)
    theta_rate = -implicit[2] / np.sin(theta)
    derived = (alpha / (1 + alpha**2)
               * (drive - np.cos(theta)) * np.sin(theta))
    assert abs(theta_rate - derived) < 1e-12

# The Dawson integral, the exact quadrature and the asymptotic law.
dawson_integral = quad(lambda a: dawsn(a)/a, 0, np.inf, limit=300)[0]
assert abs(dawson_integral - PREFACTOR) < 1e-6
for delta in (20.0, 50.0, 200.0, 1000.0):
    solved = passage(delta)[1]
    assert abs(solved - dawson_time(delta)) < 1e-5 * solved
    assert abs(solved - corrected_law(delta)) < 1 / delta
slope = np.log(passage(8000.0)[1] / passage(2000.0)[1]) / np.log(4)
assert abs(slope - 0.5) < 0.005

# A thermal start shortens the mean time by one half of 1/Gamma.
coef, pole, _ = passage(1000.0)
assert abs(pole - thermal_mean(1000.0, coef) - 0.5) < 0.005

# Slope in current at threshold: -Delta*ln(2), relative error
# of order 1/sqrt(Delta), about one percent here.
big = 2500.0
step = 1e-3
current_slope = (passage(big, 1 + step)[1]
                 - passage(big, 1 - step)[1]) / (2 * step)
assert abs(current_slope / (-big * np.log(2)) - 1) < 0.02

# Away from threshold: logarithm above it, exponential below it.
above = passage(4000.0, 1.5)[1] - passage(1000.0, 1.5)[1]
assert abs(above - np.log(4)) < 0.02
below = np.log(passage(70.0, 0.6)[1] / passage(50.0, 0.6)[1])
# The finite barrier leaves corrections of a few hundredths.
assert abs(below - (20 * 0.4**2 - 0.5*np.log(70/50))) < 0.15

# Angle-dependent torque changes the prefactor, not the exponent.
for skew in (1/3, -1/3):
    ratio = passage(8000.0, skew=skew)[1] / passage(8000.0)[1]
    expected = np.sqrt((1 + skew) / (1 + 2*skew))
    assert abs(ratio / expected - 1) < 0.02

# Stochastic vector simulation with the thermal field of the
# fluctuation-dissipation theorem (Heun scheme, Stratonovich noise).
rng = np.random.default_rng(7)
sim_delta, sim_alpha, dt, count = 50.0, 0.5, 0.04, 6000
spins = np.zeros((3, count))
spins[2] = 1.0
times = []
clock = 0.0
while spins.shape[1] and clock < 1000:
    noise = (np.sqrt(sim_alpha / (sim_delta * dt))
             * rng.standard_normal(spins.shape))
    k1 = velocity(spins, noise, sim_alpha, sim_alpha)
    k2 = velocity(spins + dt*k1, noise, sim_alpha, sim_alpha)
    spins = spins + 0.5*dt*(k1 + k2)
    spins /= np.sqrt((spins**2).sum(axis=0))
    clock += dt
    done = spins[2] < 0
    times.extend([clock] * int(done.sum()))
    spins = spins[:, ~done]
assert len(times) == count
times = np.array(times) * sim_alpha / (1 + sim_alpha**2)
sim_mean, sim_std = times.mean(), times.std()
sim_error = sim_std / np.sqrt(count)
_, ref_mean, ref_std = passage(sim_delta)
assert abs(sim_mean - ref_mean) < 4 * sim_error
assert abs(sim_std / ref_std - 1) < 0.06

# Worked example: rough typical values for a memory free layer.
diameter, thickness = 20e-9, 2e-9
Ms, Bk, alpha, temperature = 1.0e6, 0.6, 0.01, 300.0
tmr, resistance_area = 1.0, 5e-12
gamma = const.physical_constants['electron gyromag. ratio'][0]
area = np.pi * diameter**2 / 4
volume = area * thickness
barrier = Ms * Bk * volume / 2
delta = barrier / (const.k * temperature)
Gamma = alpha * gamma * Bk / (1 + alpha**2)
pol2 = tmr / (2 + tmr)
eta = np.sqrt(pol2) / (1 + pol2)
Ic = 4 * const.e * alpha * barrier / (const.hbar * eta)
voltage = Ic * resistance_area / area

# A small tilt is neutral at Ic and grows at 0.1*Gamma at 1.1*Ic.
tilt = 1e-3
m = np.array([np.sin(tilt), 0.0, np.cos(tilt)])
for factor, expected in ((1.0, 0.0), (1.1, 0.1)):
    spin = (const.hbar * eta * factor * Ic
            / (2 * const.e * Ms * volume * Bk))
    v = velocity(m, np.zeros(3), alpha, spin)
    growth = -v[2] / np.sin(tilt) / tilt * gamma * Bk / Gamma
    assert abs(growth - expected) < 1e-5

coef, mean, std = passage(delta)
mean_thermal = thermal_mean(delta, coef)
ns = 1e9 / Gamma

# Neglected effects, from rough typical inputs.
barrier_thickness = 1e-9
lead_length, lead_conductivity, curie = 30e-9, 20.0, 1000.0
vcma, stray, stiffness = 30e-15, 5e-3, 15e-12
breakdown = 10.0
barrier_field = voltage / barrier_thickness
heating = (voltage * Ic * lead_length
           / (2 * lead_conductivity * area))
hot = temperature + heating
ms_ratio = ((1 - (hot/curie)**1.5)
            / (1 - (temperature/curie)**1.5))
# Anisotropy energy is taken proportional to Ms squared.
hot_delta = delta * ms_ratio**2 * temperature / hot
hot_mean = passage(hot_delta, 1 / ms_ratio**2)[1] / ms_ratio
vcma_shift = vcma * barrier_field / thickness / (Ms * Bk / 2)
stray_shift = stray / Bk


def change(value):
    return 100 * (value / mean - 1)


mode_field = (2 * stiffness * (jnp_zeros(1, 1)[0]/(diameter/2))**2
              / Ms)
wall_width = np.pi * np.sqrt(stiffness / (Ms * Bk / 2))
total_spin = Ms * volume / gamma
shot_ratio = delta * const.hbar / (2 * eta * total_spin)

print(f"Prefactor pi^1.5/4: {PREFACTOR:.4f}")
print(f"Dawson integral by quadrature: {dawson_integral:.4f}")
for d in (20.0, 80.0, 320.0):
    print(f"Delta {d:.0f}: Gamma*T solved {passage(d)[1]:.3f}, "
          f"law {PREFACTOR*np.sqrt(d):.3f}")
print(f"Exponent between Delta 2000 and 8000: {slope:.4f}")
print(f"Simulation, Delta {sim_delta:.0f}, alpha {sim_alpha}: "
      f"Gamma*T {sim_mean:.2f} +- {sim_error:.2f}")
print(f"Equation, same case: Gamma*T {ref_mean:.2f}")
print(f"Spread, simulation and equation: "
      f"{sim_std:.2f}, {ref_std:.2f}")
print(f"Diameter: {diameter*1e9:.0f} nm")
print(f"Thickness: {thickness*1e9:.0f} nm")
print(f"Magnetisation: {Ms/1e6:.1f} MA/m")
print(f"Anisotropy field: {Bk:.1f} T")
print(f"Damping constant: {alpha}")
print(f"Temperature: {temperature:.0f} K")
print(f"Magnetoresistance ratio: {tmr:.1f}")
print(f"Resistance-area product: {resistance_area*1e12:.0f} ohm um2")
print(f"Energy barrier: {barrier/const.e:.3f} eV")
print(f"Stability factor Delta: {delta:.2f}")
print(f"Damping rate Gamma: {Gamma/1e9:.4f} 1/ns")
print(f"Spin-torque efficiency: {eta:.3f}")
print(f"Threshold current: {Ic*1e6:.1f} uA")
print(f"Threshold current density: {Ic/area/1e10:.2f} MA/cm2")
print(f"Threshold voltage: {voltage:.3f} V")
print(f"Critical w scale 1/sqrt(Delta): {1/np.sqrt(delta):.3f}")
print(f"Angle at that w: "
      f"{np.degrees(np.arccos(1-1/np.sqrt(delta))):.1f} degrees")
print(f"Mean time, leading law: {PREFACTOR*np.sqrt(delta)*ns:.2f} ns")
print(f"Mean time, corrected law: {corrected_law(delta)*ns:.2f} ns")
print(f"Mean time, solved, pole start: {mean*ns:.2f} ns")
print(f"Mean time, solved, thermal start: {mean_thermal*ns:.2f} ns")
print(f"Standard deviation, pole start: {std*ns:.2f} ns")
print(f"Time at 0.99 Ic: {passage(delta, 0.99)[1]*ns:.2f} ns")
print(f"Time at 1.01 Ic: {passage(delta, 1.01)[1]*ns:.2f} ns")
print(f"Time at 0.80 Ic: {passage(delta, 0.80)[1]*ns:.1f} ns")
print(f"Time at 1.50 Ic: {passage(delta, 1.50)[1]*ns:.2f} ns")
print(f"Self-heating estimate: {heating:.0f} K")
print(f"Time change by heating: {change(hot_mean):.0f} %")
print(f"Threshold shift by voltage anisotropy: "
      f"{100*vcma_shift:.1f} %")
print(f"Time change if it lowers threshold: "
      f"{change(passage(delta, 1+vcma_shift)[1]):.0f} %")
print(f"Threshold shift by {stray*1e3:.0f} mT stray field: "
      f"{100*stray_shift:.1f} %")
print(f"Time change if it lowers threshold: "
      f"{change(passage(delta, 1+stray_shift)[1]):.0f} %")
print(f"Time change, constant-current drive: "
      f"{change(passage(delta, skew=pol2)[1]):.0f} %")
print(f"Exchange field of first non-uniform mode: "
      f"{mode_field:.2f} T")
print(f"Domain-wall width: {wall_width*1e9:.1f} nm")
print(f"Shot noise over thermal noise: {shot_ratio:.1e}")
print(f"Barrier field: {barrier_field/1e8:.1f} MV/cm")
print(f"Rough breakdown field: {breakdown:.0f} MV/cm")
print("verified")
```

Running it gives:

```
Prefactor pi^1.5/4: 1.3921
Dawson integral by quadrature: 1.3921
Delta 20: Gamma*T solved 6.511, law 6.226
Delta 80: Gamma*T solved 12.916, law 12.451
Delta 320: Gamma*T solved 25.542, law 24.902
Exponent between Delta 2000 and 8000: 0.4960
Simulation, Delta 50, alpha 0.5: Gamma*T 10.17 +- 0.06
Equation, same case: Gamma*T 10.25
Spread, simulation and equation: 4.99, 5.03
Diameter: 20 nm
Thickness: 2 nm
Magnetisation: 1.0 MA/m
Anisotropy field: 0.6 T
Damping constant: 0.01
Temperature: 300 K
Magnetoresistance ratio: 1.0
Resistance-area product: 5 ohm um2
Energy barrier: 1.176 eV
Stability factor Delta: 45.51
Damping rate Gamma: 1.0564 1/ns
Spin-torque efficiency: 0.433
Threshold current: 26.5 uA
Threshold current density: 8.42 MA/cm2
Threshold voltage: 0.421 V
Critical w scale 1/sqrt(Delta): 0.148
Angle at that w: 31.6 degrees
Mean time, leading law: 8.89 ns
Mean time, corrected law: 9.26 ns
Mean time, solved, pole start: 9.26 ns
Mean time, solved, thermal start: 8.78 ns
Standard deviation, pole start: 4.56 ns
Time at 0.99 Ic: 9.60 ns
Time at 1.01 Ic: 8.95 ns
Time at 0.80 Ic: 31.1 ns
Time at 1.50 Ic: 3.58 ns
Self-heating estimate: 27 K
Time change by heating: -19 %
Threshold shift by voltage anisotropy: 2.1 %
Time change if it lowers threshold: -7 %
Threshold shift by 5 mT stray field: 0.8 %
Time change if it lowers threshold: -3 %
Time change, constant-current drive: -11 %
Exchange field of first non-uniform mode: 1.02 T
Domain-wall width: 22.2 nm
Shot noise over thermal noise: 1.6e-03
Barrier field: 4.2 MV/cm
Rough breakdown field: 10 MV/cm
verified
```
